# Tunnelling into Superconductors: Smeared Density of States and the SIS Current Jump: a numerical check

```python
"""Quasiparticle tunnelling through a weak barrier of normal resistance Rn.

Results under test (e > 0, f = Fermi function, Ns = BCS density of states
relative to the normal one, Ns(E) = |E|/sqrt(E^2 - gap^2) outside the gap):
  NIS: dI/dV = (1/Rn) * integral of Ns(E) * [-f'(E - eV)] dE
  SIS: at T = 0 the current jumps from 0 to pi*gap/(2 e Rn) at eV = 2 gap.
Inside the functions energies (bias = eV, kt = kT) are in units of the gap,
currents in units of gap/(e Rn), conductances in units of 1/Rn.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import ellipe, ellipk, expit


def fock_pair(xi, gap):
    """Energies and matrix elements <f|c_up^dagger|i> of one level pair.

    Basis: empty, up, down, doubly occupied; xi = normal-state level energy.
    """
    h = np.zeros((len(xi), 4, 4))
    h[:, 1, 1] = xi
    h[:, 2, 2] = xi
    h[:, 3, 3] = 2 * xi
    h[:, 0, 3] = -gap
    h[:, 3, 0] = -gap
    energy, vec = np.linalg.eigh(h)
    create = np.zeros((4, 4))
    create[1, 0] = 1.0
    create[3, 2] = 1.0
    element = np.swapaxes(vec, 1, 2) @ create @ vec
    return energy, element


def nis_golden_rule(bias, kt, gap=1.0, step=0.01):
    """NIS current from many-body transition rates, summed over levels."""
    limit = bias + 40 * kt + 2.0
    xi = np.arange(-limit, limit + step / 2, step)
    energy, element = fock_pair(xi, gap)
    weight = np.exp(-(energy - energy[:, :1]) / kt)
    prob = weight / weight.sum(axis=1, keepdims=True)
    omega = energy[:, :, None] - energy[:, None, :]
    filled = expit(-(omega - bias) / kt)
    empty = expit((omega - bias) / kt)
    net = prob[:, None, :] * filled - prob[:, :, None] * empty
    return step * np.sum(element**2 * net)


def kernel(x, kt):
    """Minus the energy derivative of the Fermi function."""
    return expit(x / kt) * expit(-x / kt) / kt


def nis_conductance(bias, kt):
    """Thermally smeared BCS density of states; E = cosh(t) tames the edge."""
    top = np.arccosh(max(1.0, bias) + 40 * kt)

    def integrand(t):
        e = np.cosh(t)
        return e * (kernel(e - bias, kt) + kernel(-e - bias, kt))

    centre = [np.arccosh(bias)] if bias > 1.0 else None
    return quad(integrand, 0, top, points=centre, epsabs=0,
                epsrel=1e-9, limit=300)[0]


def bcs_dos(e):
    return e / np.sqrt(e * e - 1) if e > 1 else 0.0


def sis_quadrature(bias, gap1=1.0, gap2=1.0):
    """T = 0 SIS current: direct integral of the product of two BCS DOS."""
    def regular(e):
        return e * (bias - e) / np.sqrt((e + gap2) * (bias - e + gap1))
    return quad(regular, gap2, bias - gap1, weight='alg',
                wvar=(-0.5, -0.5))[0]


def sis_formula(bias):
    """T = 0 SIS current for equal gaps and bias >= 2, in closed form."""
    s = bias + 2
    m = ((bias - 2) / s)**2
    return s * ellipe(m) - 4 * (bias + 1) / s * ellipk(m)


# --- NIS: normalisation, then conductance from many-body rates ---
assert abs(nis_golden_rule(1.3, 0.2, gap=0.0) - 1.3) < 1e-6
nis_error = 0.0
for kt in (0.1, 0.2):
    for bias in (0.3, 0.9, 1.1, 2.0):
        d = 1e-3
        slope = (nis_golden_rule(bias + d, kt)
                 - nis_golden_rule(bias - d, kt)) / (2 * d)
        nis_error = max(nis_error, abs(slope - nis_conductance(bias, kt)))
assert nis_error < 1e-4  # finite-difference error of order d^2/kt^2

# --- NIS: low-temperature limits ---
assert abs(nis_conductance(1.5, 0.005) - bcs_dos(1.5)) < 1e-3
assert nis_conductance(0.5, 0.005) < 1e-10
assert abs(nis_golden_rule(1.5, 0.01) - np.sqrt(1.5**2 - 1)) < 5e-4


def zero_bias_leading(kt):
    return np.sqrt(2 * np.pi / kt) * np.exp(-1 / kt)


ratio = nis_conductance(0.0, 0.02) / zero_bias_leading(0.02)
assert abs(ratio - 1 - 3 * 0.02 / 8) < 2e-4
fwhm = 4 * np.arccosh(np.sqrt(2))
assert abs(kernel(fwhm / 2, 1.0) / kernel(0.0, 1.0) - 0.5) < 1e-12

# --- SIS: closed form against the defining integral ---
sis_error = max(abs(sis_formula(b) - sis_quadrature(b))
                for b in (2.001, 2.3, 3.0, 5.0, 10.0))
assert sis_error < 1e-7

# --- SIS: voltage-integrated current against a double sum over levels ---
n_levels = 2000
spacing = 4.0 / n_levels
levels = -2.0 + spacing * (np.arange(n_levels) + 0.5)
energy, element = fock_pair(levels, 1.0)
add_weight = np.sum(element[:, :, 0]**2, axis=1)
remove_weight = np.sum(element[:, 0, :]**2, axis=1)
cost = energy[:, 1] - energy[:, 0]
for bias in (2.5, 3.0):
    allowed = (cost[:, None] + cost[None, :] < bias).astype(float)
    counted = spacing**2 * remove_weight @ (allowed @ add_weight)
    integrated = quad(sis_formula, 2.0, bias)[0]
    assert abs(counted / integrated - 1) < 3e-3  # grid counting error

# --- SIS: jump, slope above it, large bias, unequal gaps ---
jump = sis_quadrature(2 + 1e-6)
assert abs(jump - np.pi / 2) < 1e-5
slope_above = (sis_quadrature(2 + 2e-4) - sis_quadrature(2 + 1e-4)) / 1e-4
assert abs(slope_above - 3 * np.pi / 8) < 1e-3
large = 200.0
assert abs((large - sis_formula(large)) * large - 1) < 2e-3
jump_unequal = sis_quadrature(2.0 + 1e-6, 0.6, 1.4)
assert abs(jump_unequal - np.pi * np.sqrt(0.6 * 1.4) / 2) < 1e-5

# --- worked example with round model parameters ---
gap_mev = 1.0
rn_ohm = 100.0
k_mev = constants.k / constants.e * 1e3
unit_ua = gap_mev * 1e-3 / rn_ohm * 1e6
print(f"gap = {gap_mev:.1f} meV, Rn = {rn_ohm:.0f} ohm")
print(f"current unit gap/(e Rn) = {unit_ua:.3f} microampere")
print(f"FWHM of smearing kernel = {fwhm:.4f} kT")
kts = []
for temp in (1.0, 2.0):
    kt = k_mev * temp / gap_mev
    kts.append(kt)
    best = minimize_scalar(lambda b: -nis_conductance(b, kt),
                           bounds=(0.9, 1.7), method='bounded',
                           options={'xatol': 1e-6})
    lead = zero_bias_leading(kt)
    print(f"T = {temp:.0f} K: kT = {kt * gap_mev:.5f} meV, "
          f"gap/kT = {1 / kt:.3f}, FWHM = {fwhm * kt * gap_mev:.4f} meV")
    print(f"  NIS peak: eV = {best.x * gap_mev:.4f} meV, "
          f"Rn dI/dV = {-best.fun:.4f}")
    print(f"  Rn G(0): integral {nis_conductance(0.0, kt):.4e}, "
          f"leading {lead:.4e}, corrected {lead * (1 + 3 * kt / 8):.4e}")
print("NIS Rn dI/dV (dimensionless): eV in meV | T=0 | 1 K | 2 K")
for ev in (0.5, 0.9, 1.1, 1.5, 2.0, 3.0):
    b = ev / gap_mev
    print(f"  {ev:.1f} | {bcs_dos(b):.4f} | {nis_conductance(b, kts[0]):.4f}"
          f" | {nis_conductance(b, kts[1]):.4f}")
print(f"NIS: largest |rates - smeared DOS| = {nis_error:.1e} (1/Rn)")
print(f"SIS jump, pi gap/(2 e Rn) = {np.pi / 2 * unit_ua:.4f} microampere")
print(f"SIS jump, quadrature just above 2 gap = {jump * unit_ua:.4f} "
      "microampere")
print(f"jump / ohmic current at the same voltage = {jump / 2:.4f}")
print(f"Rn dI/dV just above jump = {slope_above:.4f}, "
      f"3 pi/8 = {3 * np.pi / 8:.4f}")
m3 = ((3.0 - 2 * gap_mev) / (3.0 + 2 * gap_mev))**2
print(f"V = 3 mV: m = {m3:.4f}, E(m) = {ellipe(m3):.6f}, "
      f"K(m) = {ellipk(m3):.6f}")
print("SIS at T=0: V in mV | I in microampere | ohmic V/Rn in microampere")
for v in (2.2, 2.5, 3.0, 4.0, 6.0):
    print(f"  {v:.1f} | {sis_formula(v / gap_mev) * unit_ua:.4f}"
          f" | {v * 1e3 / rn_ohm:.4f}")
print(f"SIS: largest |closed form - quadrature| = {sis_error:.1e} "
      "gap/(e Rn)")
print(f"unequal gaps 0.6 and 1.4 meV: jump = {jump_unequal * unit_ua:.4f} "
      "microampere at 2.0 mV")
print("verified")
```

It prints:

```
gap = 1.0 meV, Rn = 100 ohm
current unit gap/(e Rn) = 10.000 microampere
FWHM of smearing kernel = 3.5255 kT
T = 1 K: kT = 0.08617 meV, gap/kT = 11.605, FWHM = 0.3038 meV
  NIS peak: eV = 1.1088 meV, Rn dI/dV = 2.0525
  Rn G(0): integral 8.0369e-05, leading 7.7916e-05, corrected 8.0434e-05
T = 2 K: kT = 0.17235 meV, gap/kT = 5.802, FWHM = 0.6076 meV
  NIS peak: eV = 1.2440 meV, Rn dI/dV = 1.5536
  Rn G(0): integral 1.9282e-02, leading 1.8239e-02, corrected 1.9418e-02
NIS Rn dI/dV (dimensionless): eV in meV | T=0 | 1 K | 2 K
  0.5 | 0.0000 | 0.0132 | 0.1642
  0.9 | 0.0000 | 0.9462 | 0.9810
  1.1 | 2.4004 | 2.0506 | 1.4573
  1.5 | 1.3416 | 1.3850 | 1.4211
  2.0 | 1.1547 | 1.1600 | 1.1812
  3.0 | 1.0607 | 1.0613 | 1.0634
NIS: largest |rates - smeared DOS| = 6.7e-06 (1/Rn)
SIS jump, pi gap/(2 e Rn) = 15.7080 microampere
SIS jump, quadrature just above 2 gap = 15.7080 microampere
jump / ohmic current at the same voltage = 0.7854
Rn dI/dV just above jump = 1.1781, 3 pi/8 = 1.1781
V = 3 mV: m = 0.0400, E(m) = 1.554969, K(m) = 1.586868
SIS at T=0: V in mV | I in microampere | ohmic V/Rn in microampere
  2.2 | 18.0370 | 22.0000
  2.5 | 21.4461 | 25.0000
  3.0 | 26.9687 | 30.0000
  4.0 | 37.6597 | 40.0000
  6.0 | 58.3957 | 60.0000
SIS: largest |closed form - quadrature| = 1.1e-13 gap/(e Rn)
unequal gaps 0.6 and 1.4 meV: jump = 14.3966 microampere at 2.0 mV
verified
```
